# How in-plane kinetic energy changes tunnelling from silicon through silica: a numerical check

```python
"""
Result under test: an electron tunnels from silicon through an oxide with
conserved in-plane wave vector k. At fixed normal energy E_z, its in-plane
energy E_p = k^2/(2 m_s) acts as a barrier reduction gamma*E_p, where
gamma = 1 - m_s/m_ox (parabolic bands, atomic units).
m_s: in-plane silicon mass; m_l: normal silicon mass; m_ox: oxide mass;
PHI: barrier height; F: oxide field (force on electron); D: oxide thickness.
Energies are measured from the cathode silicon conduction-band edge.
Internally everything is in atomic units; printed values carry their units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad, simpson
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros, expit

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10   # angstrom
EV = 1 / HARTREE
ANG = 1 / BOHR

# Rough typical inputs for a thin silicon gate oxide
M_S, M_L, M_OX = 0.19, 0.916, 0.42
PHI_EV, EZ_EV, EP_EV = 3.1, 0.2, 0.2
D_NM, F_MVCM, TEMP = 2.0, 5.0, 300.0
PHI, EZ, EP = PHI_EV * EV, EZ_EV * EV, EP_EV * EV
D = D_NM * 10 * ANG
F = F_MVCM * 0.01 * EV / ANG                # 1 MV/cm = 0.01 V/angstrom
KT = sc.k * TEMP / sc.e * EV
GAMMA = 1 - M_S / M_OX


def transmission_ode(ez, ep, m_par=M_S, height=PHI):
    """Integrate the wave equation at given total energy and k."""
    k2, energy = 2 * m_par * ep, ez + ep
    k_left = np.sqrt(2 * M_L * (energy - k2 / (2 * m_par)))
    k_right = np.sqrt(2 * M_L * (energy + F * D - k2 / (2 * m_par)))

    def rhs(z, y):
        local = height - F * z + k2 / (2 * M_OX) - energy
        return [M_OX * y[1], 2 * local * y[0]]

    start = np.array([1.0 + 0j, 1j * k_right / M_L])
    sol = solve_ivp(rhs, (D, 0), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    psi, flux = sol.y[:, -1]
    incident = 0.5 * (psi + M_L * flux / (1j * k_left))
    return k_right / (k_left * abs(incident) ** 2)


def transmission_airy(ez, height, thickness=D):
    """Airy-function transmission for zero in-plane momentum."""
    k_left = np.sqrt(2 * M_L * ez)
    k_right = np.sqrt(2 * M_L * (ez + F * thickness))
    s = (2 * M_OX * F) ** (1 / 3)
    xi0 = s * (height - ez) / F
    ai, aip, bi, bip = airy(xi0 - s * thickness)
    slope = -1j * k_right * M_OX / (M_L * s)
    a = np.pi * (bip - slope * bi)
    b = np.pi * (slope * ai - aip)
    ai, aip, bi, bip = airy(xi0)
    psi = a * ai + b * bi
    flux = -s / M_OX * (a * aip + b * bip)
    incident = 0.5 * (psi + M_L * flux / (1j * k_left))
    return k_right / (k_left * np.abs(incident) ** 2)


def wkb_action(ez, height):
    p1 = height - ez
    p2 = p1 - F * D
    return 4 * np.sqrt(2 * M_OX) / (3 * F) * (p1 ** 1.5 - p2 ** 1.5)


def wkb_sensitivity(ez, height):
    p1 = height - ez
    p2 = p1 - F * D
    return 2 * np.sqrt(2 * M_OX) / F * (np.sqrt(p1) - np.sqrt(p2))


def wkb_transmission(ez, height):
    result = np.exp(-wkb_action(ez, height))
    for kinetic, barrier in ((ez, height - ez),
                             (ez + F * D, height - ez - F * D)):
        v = np.sqrt(2 * kinetic / M_L)
        u = np.sqrt(2 * barrier / M_OX)
        result *= 4 * v * u / (v * v + u * u)
    return result


def two_band_action(ez, ep, edge_mass, gap):
    """Quadrature of 2*kappa with a two-band oxide dispersion."""
    def kappa(z):
        depth = PHI - F * z - ez - ep
        return np.sqrt(2 * M_S * ep
                       + 2 * edge_mass * depth * (1 - depth / gap))
    return 2 * quad(kappa, 0, D, epsabs=1e-11, epsrel=1e-11)[0]


# Wave equation with k against the lowered barrier; three mass orderings
for m_par in (0.19, 0.42, 0.916):
    for ep_ev in (0.0, 0.2, 0.5):
        ep = ep_ev * EV
        numeric = transmission_ode(EZ, ep, m_par)
        formula = transmission_airy(EZ, PHI - (1 - m_par / M_OX) * ep)
        assert abs(numeric / formula - 1) < 1e-6
t_zero = transmission_ode(EZ, 0)
t_true = transmission_ode(EZ, EP)
t_equal = transmission_ode(EZ, EP, M_OX)
t_heavy = transmission_ode(EZ, EP, 0.916)
t_normal = transmission_ode(EZ + EP, 0)
assert abs(t_equal / t_zero - 1) < 1e-6
assert t_heavy < t_zero < t_true < t_normal

# Recover the share by inversion, without using its formula
lowering = brentq(
    lambda x: np.log(transmission_ode(EZ, 0, height=PHI - x) / t_true),
    0, EP, xtol=1e-10)
share_numeric = lowering / EP
assert abs(share_numeric - GAMMA) < 1e-5


# Tunnel splitting from a two-dimensional Hamiltonian
WELL, GAP_WIDTH, EP_2D = 10 * ANG, 10 * ANG, 0.8 * EV
STEP, NX = 0.2 * ANG, 5
n_well, n_bar = round(WELL / STEP), round(GAP_WIDTH / STEP)
inside = np.r_[np.zeros(n_well), np.ones(n_bar), np.zeros(n_well)] > 0
nz = len(inside)
mass_z = np.where(inside, M_OX, M_L)
mass_x = np.where(inside, M_OX, M_S)
face = 2 / (mass_z[1:] + mass_z[:-1])
# Hard walls sit half a cell from the outer nodes
left = np.r_[2 / mass_z[0], face]
right = np.r_[face, 2 / mass_z[-1]]
hz = np.diag((left + right) / (2 * STEP ** 2) + PHI * inside)
hz -= (np.diag(face, 1) + np.diag(face, -1)) / (2 * STEP ** 2)
length_x = 2 * np.pi / np.sqrt(2 * M_S * EP_2D)
waves = 2 * np.pi * np.fft.fftfreq(NX, length_x / NX)
kin_x = np.fft.ifft(waves[:, None] ** 2
                    * np.fft.fft(np.eye(NX), axis=0), axis=0).real
h2d = np.kron(np.eye(NX), hz) + np.kron(kin_x, np.diag(0.5 / mass_x))
levels, vectors = np.linalg.eigh(h2d)
spectrum = np.abs(np.fft.fft(vectors.reshape(NX, nz, -1), axis=0)) ** 2
weight = spectrum.sum(axis=1)
weight /= weight.sum(axis=0)
still = levels[weight[0] > 0.9]
moving = levels[weight[1] + weight[-1] > 0.9]
split_still = still[1] - still[0]
split_moving = moving[2] - moving[0]          # each level has +k and -k


def analytic_splitting(height):
    """Difference of odd and even lowest levels of the double well."""
    def condition(energy, odd):
        k = np.sqrt(2 * M_L * energy)
        q = np.sqrt(2 * M_OX * (height - energy))
        th = np.tanh(q * GAP_WIDTH / 2)
        factor = 1 / th if odd else th
        return (k / M_L * np.cos(k * WELL)
                + q / M_OX * factor * np.sin(k * WELL))
    low = (np.pi / (2 * WELL)) ** 2 / (2 * M_L)
    high = (np.pi / WELL) ** 2 / (2 * M_L)
    root = [brentq(condition, low, high, args=(odd,), xtol=1e-15)
            for odd in (False, True)]
    return root[1] - root[0]


base_split = analytic_splitting(PHI)
split_ratio = split_moving / split_still
split_pred = {g: analytic_splitting(PHI - g * EP_2D) / base_split
              for g in (0.0, GAMMA, 1.0)}
# Second-order grid error in the decay constant and interface matching
assert abs(split_still / base_split - 1) < 0.02
assert abs(split_ratio / split_pred[GAMMA] - 1) < 0.01
assert abs(split_ratio / split_pred[0.0] - 1) > 0.1
assert abs(split_ratio / split_pred[1.0] - 1) > 0.1

# Semiclassical action, derivative, prefactor and simple exponential gain
height_eff = PHI - GAMMA * EP
for ep in (0.0, EP):
    by_quad = two_band_action(EZ, ep, M_OX, 1e12)
    assert abs(by_quad / wkb_action(EZ, PHI - GAMMA * ep) - 1) < 1e-7
sensitivity = wkb_sensitivity(EZ, PHI)
delta = 1e-3 * EV
# Shifting the normal energy shifts the barrier seen by the integral
slope_num = (two_band_action(EZ - delta, 0, M_OX, 1e12)
             - two_band_action(EZ + delta, 0, M_OX, 1e12)) / (2 * delta)
assert abs(slope_num / sensitivity - 1) < 1e-5
t_wkb = wkb_transmission(EZ, height_eff)
# Semiclassical corrections are well below this tolerance here
assert abs(t_wkb / t_true - 1) < 0.06
gain = t_true / t_zero
gain_simple = np.exp(GAMMA * sensitivity * EP)
# The simple gain omits the changing interface prefactor
assert abs(gain_simple / gain - 1) < 0.08
gain_full = transmission_airy(EZ, PHI - EP) / t_zero

# Averages over in-plane energies, with all electrons in one subband
energies = np.linspace(0, 1.2 * EV, 4001)
gains = transmission_airy(EZ, PHI - GAMMA * energies) / t_zero
maxwell = np.exp(-energies / KT)
mean_maxwell = simpson(gains * maxwell, x=energies) / simpson(
    maxwell, x=energies)
mean_formula = 1 / (1 - GAMMA * sensitivity * KT)
# Remaining difference comes from the interface prefactor
assert abs(mean_maxwell - mean_formula) < 0.01
EPS_OX, EPS_SI, EPS_OPT = 3.9, 11.7, 2.1
density = EPS_OX * F / (4 * np.pi)
dos = 2 * M_S / np.pi                         # two spins, two valleys
fermi = KT * np.log(np.expm1(density / (dos * KT)))
occupation = expit((fermi - energies) / KT)
filled = simpson(occupation, x=energies)
assert abs(dos * filled / density - 1) < 1e-4
mean_fermi = simpson(gains * occupation, x=energies) / filled
mean_ep = simpson(energies * occupation, x=energies) / filled

# Sizes of neglected effects
ALPHA = 0.5 / EV
share_si = 1 - M_S / M_OX * (1 + ALPHA * EP)
gain_si = transmission_airy(EZ, PHI - share_si * EP) / t_zero
OX_GAP = 9.0 * EV
edge_mass = brentq(
    lambda m: two_band_action(EZ, 0, m, OX_GAP) - wkb_action(EZ, PHI),
    0.3, 1.2)


def action_share(mass, gap):
    start = two_band_action(EZ, 0, mass, gap)
    drop_plane = start - two_band_action(EZ, EP, mass, gap)
    drop_normal = start - two_band_action(EZ + EP, 0, mass, gap)
    return drop_plane / drop_normal, np.exp(drop_plane)


share_parabolic, gain_parabolic = action_share(M_OX, 1e12)
share_two, gain_two = action_share(edge_mass, OX_GAP)
share_same, gain_same = action_share(M_OX, OX_GAP)
assert abs(share_parabolic - GAMMA) < 0.02    # finite-step curvature
image = np.sqrt((EPS_SI - EPS_OPT) / (EPS_SI + EPS_OPT) * F / EPS_OPT)
gain_image = (transmission_airy(EZ, PHI - image - GAMMA * EP)
              / transmission_airy(EZ, PHI - image))
f_si = F * EPS_OX / EPS_SI
confinement = -ai_zeros(1)[0][0] * (f_si ** 2 / (2 * M_L)) ** (1 / 3)
k_valley = 0.85 * 2 * np.pi / (5.43 * ANG)
valley_cost = k_valley ** 2 / (2 * M_OX)
thin_gain = transmission_airy(EZ, PHI, D - ANG) / t_zero
BREAKDOWN = 10.0


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("silicon in-plane mass", M_S, "m_e", ".3f")
show("silicon normal mass", M_L, "m_e", ".3f")
show("oxide mass", M_OX, "m_e", ".3f")
show("barrier height", PHI_EV, "eV", ".2f")
show("normal energy", EZ_EV, "eV", ".2f")
show("in-plane energy", EP_EV, "eV", ".2f")
show("oxide thickness", D_NM, "nm", ".2f")
show("oxide field", F_MVCM, "MV/cm", ".2f")
show("temperature", TEMP, "K", ".0f")
show("in-plane wave number", np.sqrt(2*M_S*EP)*ANG, "1/angstrom")
show("share from formula", GAMMA)
show("share from wave-equation inversion", share_numeric)
show("barrier lowering", GAMMA * EP / EV, "eV")
show("same lowering", GAMMA * EP, "hartree", ".6f")
show("in-plane energy inside oxide", M_S/M_OX*EP/EV, "eV")
show("effective barrier at entry", (height_eff-EZ)/EV, "eV")
show("effective barrier at exit", (height_eff-EZ-F*D)/EV, "eV")
show("action without in-plane energy", wkb_action(EZ, PHI))
show("action with in-plane energy", wkb_action(EZ, height_eff))
show("action sensitivity", sensitivity * EV, "1/eV")
show("T without in-plane energy", t_zero, "", ".4e")
show("T with in-plane energy", t_true, "", ".4e")
show("T semiclassical, with in-plane energy", t_wkb, "", ".4e")
show("T, same total energy all normal", t_normal, "", ".4e")
show("gain, true share", gain)
show("gain, simple exponential", gain_simple)
show("gain, share one", gain_full)
show("gain, equal masses", t_equal / t_zero)
show("gain, in-plane mass 0.916", t_heavy / t_zero)
show("2D test in-plane energy", EP_2D / EV, "eV", ".2f")
show("2D splitting ratio, diagonalized", split_ratio)
show("2D splitting ratio, true share", split_pred[GAMMA])
show("2D splitting ratio, share zero", split_pred[0.0])
show("2D splitting ratio, share one", split_pred[1.0])
show("Maxwell mean gain, integrated", mean_maxwell)
show("Maxwell mean gain, formula", mean_formula)
show("sheet density", density/(BOHR*1e-8)**2, "1/cm2", ".3e")
show("Fermi energy above subband", fermi / EV, "eV")
show("mean in-plane energy, Fermi layer", mean_ep/EV, "eV")
show("Fermi mean gain", mean_fermi)
show("silicon nonparabolicity (rough)", ALPHA*EV, "1/eV", ".2f")
show("share, nonparabolicity in E_p alone", share_si)
show("gain, nonparabolicity in E_p alone", gain_si)
show("oxide gap (rough)", OX_GAP / EV, "eV", ".1f")
show("refitted two-band edge mass", edge_mass, "m_e")
show("action share, parabolic oxide", share_parabolic)
show("action gain, parabolic oxide", gain_parabolic)
show("action share, two-band refitted", share_two)
show("action gain, two-band refitted", gain_two)
show("action share, two-band edge mass 0.42", share_same)
show("action gain, two-band edge mass 0.42", gain_same)
show("image lowering estimate", image / EV, "eV")
show("gain with image-lowered barrier", gain_image)
show("triangular-well lowest level", confinement/EV, "eV")
show("other-valley parabolic oxide cost", valley_cost/EV, "eV")
show("T factor for 0.1 nm thinner oxide", thin_gain)
show("rough breakdown field", BREAKDOWN, "MV/cm", ".1f")
show("field / breakdown field", F_MVCM / BREAKDOWN, "", ".2f")
print("done: every assertion held")
```

Printed output:

```
silicon in-plane mass: 0.190 m_e
silicon normal mass: 0.916 m_e
oxide mass: 0.420 m_e
barrier height: 3.10 eV
normal energy: 0.20 eV
in-plane energy: 0.20 eV
oxide thickness: 2.00 nm
oxide field: 5.00 MV/cm
temperature: 300 K
in-plane wave number: 0.0999 1/angstrom
share from formula: 0.5476
share from wave-equation inversion: 0.5476
barrier lowering: 0.1095 eV
same lowering: 0.004025 hartree
in-plane energy inside oxide: 0.0905 eV
effective barrier at entry: 2.7905 eV
effective barrier at exit: 1.7905 eV
action without in-plane energy: 20.5370
action with in-plane energy: 20.0593
action sensitivity: 4.3101 1/eV
T without in-plane energy: 1.3847e-09
T with in-plane energy: 2.3099e-09
T semiclassical, with in-plane energy: 2.3132e-09
T, same total energy all normal: 5.0600e-09
gain, true share: 1.6681
gain, simple exponential: 1.6033
gain, share one: 2.5704
gain, equal masses: 1.0000
gain, in-plane mass 0.916: 0.3452
2D test in-plane energy: 0.80 eV
2D splitting ratio, diagonalized: 1.6605
2D splitting ratio, true share: 1.6619
2D splitting ratio, share zero: 1.0000
2D splitting ratio, share one: 2.6243
Maxwell mean gain, integrated: 1.0702
Maxwell mean gain, formula: 1.0650
sheet density: 1.078e+13 1/cm2
Fermi energy above subband: 0.0659 eV
mean in-plane energy, Fermi layer: 0.0475 eV
Fermi mean gain: 1.1332
silicon nonparabolicity (rough): 0.50 1/eV
share, nonparabolicity in E_p alone: 0.5024
gain, nonparabolicity in E_p alone: 1.5983
oxide gap (rough): 9.0 eV
refitted two-band edge mass: 0.5745 m_e
action share, parabolic oxide: 0.5421
action gain, parabolic oxide: 1.6124
action share, two-band refitted: 0.3239
action gain, two-band refitted: 1.2094
action share, two-band edge mass 0.42: 0.0785
action gain, two-band edge mass 0.42: 1.0402
image lowering estimate: 0.4884 eV
gain with image-lowered barrier: 1.7813
triangular-well lowest level: 0.2453 eV
other-valley parabolic oxide cost: 8.7755 eV
T factor for 0.1 nm thinner oxide: 2.4647
rough breakdown field: 10.0 MV/cm
field / breakdown field: 0.50
done: every assertion held
```
